# Frosch–Foley hyperfine constants of a diatomic radical as electronic expectation values, part 2

We seek the first-order magnetic hyperfine interaction of a diatomic radical with \(\Lambda=\pm1\), electron spin \(\mathbf S\) and one nuclear spin \(\mathbf I\). The nuclei are fixed, with the magnetic nucleus at the origin and \(z\) along the bond. Angular momenta are in units of \(\hbar\), with components along molecule-fixed axes. With \(|\pm\rangle\) denoting \(\Lambda=\pm1\) and \(I_\pm=I_x\pm iI_y\) (likewise \(S_\pm\)), the operator in the Frosch–Foley arrangement is

\[
H=aI_zL_z+b\,\mathbf I\cdot\mathbf S+cI_zS_z
+\frac d2\left(|{+}\rangle\langle{-}|I_-S_-+|{-}\rangle\langle{+}|I_+S_+\right).
\tag{21}
\]

Multiplying one of the states \(|\pm\rangle\) by \(-1\) reverses the sign in front of \(d\).

It comes from the nonrelativistic interaction of each electron (momentum \(\mathbf p\), spin \(\mathbf s\)) with the vector potential \(\mathbf A\) and field \(\mathbf B=\nabla\times\mathbf A\) of a point nuclear moment \(g_N\mu_N\mathbf I\):

\[
H_1=\frac em\mathbf A\cdot\mathbf p+g\mu_B\mathbf s\cdot\mathbf B.
\tag{4}
\]

Here \(g>0\) is the electron factor. Let \(K=(\mu_0/4\pi)\mu_Bg_N\mu_N\), \(\mathbf n=\mathbf r/r\) and \(T_{ij}=(3n_in_j-\delta_{ij})/r^3\). The orbital coupling is \(2K\,\mathbf I\cdot\mathbf l/r^3\), with \(\hbar\mathbf l=\mathbf r\times\mathbf p\). The spin coupling tensor is \(gK[T_{ij}+(8\pi/3)\delta_{ij}\delta(\mathbf r)]\), found from

\[
\partial_i\partial_j\frac1r=T_{ij}-\frac{4\pi}{3}\delta_{ij}\delta(\mathbf r).
\tag{11}
\]

For a nuclear moment along \(z\) and a smooth density \(F\), the coefficient \(8\pi/3\) also follows from

\[
\int F(\nabla\times\mathbf A)_z\,d^3r
\propto-\int\frac{x\,\partial_xF+y\,\partial_yF}{r^3}\,d^3r .
\tag{13}
\]

For one \(\pi\) electron, with \(\theta,\phi\) the polar angles of \(\mathbf r\),

\[
a=2K\left\langle\frac1{r^3}\right\rangle .
\tag{7}
\]

\[
c=\frac32gK\left\langle\frac{3\cos^2\theta-1}{r^3}\right\rangle,
\qquad b_{\rm dip}=-\frac c3 .
\tag{16}
\]

\[
d=\frac32gK\left\langle\frac{\sin^2\theta}{r^3}\right\rangle .
\tag{17}
\]

Here \(b_{\rm dip}\) is the dipolar part of \(b\). With the Fermi contact constant \(b_F\),

\[
b=b_F-\frac c3,\qquad\text{hence}\qquad b+\frac c3=b_F .
\tag{19}
\]

### Replacing electron spins by the total spin

For several electrons the spin interaction contains operators of the form

\[
\mathbf V=\sum_iF(\mathbf r_i)\mathbf s_i ,
\tag{22}
\]

where \(F\) acts on position alone. Assume that \(S\) is a good quantum number. Within the multiplet, \(\mathbf V\) is then proportional to \(\mathbf S\), as the following commutators show.

Let \(v_M=\langle M|V_z|M\rangle\) and \(s_M=\langle M+1|S_+|M\rangle\). Since \(F\) commutes with spin, \([V_z,S_+]=V_+\), and therefore

\[
\langle M+1|V_+|M\rangle=s_M(v_{M+1}-v_M).
\tag{23}
\]

The operator \(S_+\) does not leave the multiplet, so no other states enter. The relation \([S_+,V_+]=0\), taken between \(M\) and \(M+2\), gives

\[
s_{M+1}s_M(v_{M+1}-v_M)=s_{M+1}s_M(v_{M+2}-v_{M+1}).
\]

The values \(v_M\) are thus equally spaced: \(v_M=\kappa M+v_0\). Finally, \([V_+,S_-]=2V_z\). The trace of this commutator over the multiplet is zero, because \(S_-\) acts within it. Hence \(\sum_Mv_M=0\) and \(v_0=0\). Equation (23) then gives \(V_+=\kappa S_+\), and Hermitian conjugation treats \(V_-\) in the same way. For \(S=1/2\) there are two values of \(M\), so equal spacing is automatic and the trace condition does the work.

The constant follows from the state \(M=S\). Let \(\rho_s=\rho_\alpha-\rho_\beta\) be its spin density, which integrates to \(2S\). Then

\[
\kappa S=\frac12\int\rho_sF\,d^3r,
\qquad
\kappa=\frac1{2S}\int\rho_sF\,d^3r .
\tag{24}
\]

The argument also holds between \(|-\rangle\) and \(|+\rangle\), because \(\mathbf S\) has the same matrices in both. A transition spin density then replaces \(\rho_s\).

The many-electron constants are

\[
\begin{aligned}
a&=\frac{2K}{\Lambda}\left\langle\sum_i\frac{l_{zi}}{r_i^3}\right\rangle,\\
b_F&=\frac{8\pi}{3}gK\,\frac{\rho_s(0)}{2S},\\
c&=\frac32gK\,\frac1{2S}\int\rho_s\frac{3\cos^2\theta-1}{r^3}\,d^3r,\\
d&=\frac32gK\,\frac1{2S}\int\rho_s^{+-}
\frac{\sin^2\theta\,e^{2i\phi}}{r^3}\,d^3r .
\end{aligned}
\tag{25}
\]

Here \(\rho_s^{+-}(\mathbf r)=\langle+|\sum_i2s_{zi}\delta(\mathbf r-\mathbf r_i)|-\rangle\), with \(M=S\) on both sides. The angular sorting was done for the operator of each electron, so it is unchanged, and \(b=b_F-c/3\) remains true. Unlike the density of one orbital, \(\rho_s\) can be negative. The contact constant can therefore have either sign.

### Working with real electronic states

Electronic-structure calculations usually supply two real degenerate states \(|x\rangle\) and \(|y\rangle\). Define

\[
|\pm\rangle=\frac{|x\rangle\pm i|y\rangle}{\sqrt2}.
\tag{26}
\]

For one \(\pi\) electron, \(|x\rangle\) varies as \(\cos\phi\) and \(|y\rangle\) as \(\sin\phi\). In CH, \(|x\rangle\) is the state whose leading configuration has the unpaired electron in \(\pi_x\). This choice fixes the sign of \(d\).

In the state \(|x\rangle\), the average of \(|+\rangle\langle-|\) is \(1/2\), and so is that of its conjugate. The average of \(L_z\) is zero. Since \(I_+S_++I_-S_-=2(I_xS_x-I_yS_y)\), the last term of (21) becomes \(\frac d2(I_xS_x-I_yS_y)\). The couplings in this state are

\[
A_{xx}=b+\frac d2,\qquad A_{yy}=b-\frac d2,\qquad A_{zz}=b+c .
\tag{27}
\]

Solving for the constants gives

\[
d=A_{xx}-A_{yy},\qquad
c=A_{zz}-\frac{A_{xx}+A_{yy}}2,\qquad
b=\frac{A_{xx}+A_{yy}}2 .
\tag{28}
\]

One real state thus suffices for \(b\), \(c\) and \(d\). The orbital constant needs both states. With \(l_z=-i\partial_\phi\) and \(O=\sum_ir_i^{-3}\partial_{\phi_i}\), which is real and antisymmetric,

\[
\langle+|-iO|+\rangle
=\tfrac12\left(\langle x|O|y\rangle-\langle y|O|x\rangle\right)
=\langle x|O|y\rangle,
\qquad a=2K\langle x|O|y\rangle .
\tag{29}
\]

For basis functions \(\chi_p\) and \(\chi_q\), the singular integrals can be avoided by moving derivatives onto the functions:

\[
P_{ij}=\int\chi_p\chi_q\,\partial_i\partial_j\frac1r\,d^3r
=\int\frac1r\,\partial_i\partial_j(\chi_p\chi_q)\,d^3r .
\tag{30}
\]

By (11), the integral of \(T_{ij}\) is \(P_{ij}-\frac13\delta_{ij}\sum_kP_{kk}\). The complete field tensor, contact part included, is \(P_{ij}-\delta_{ij}\sum_kP_{kk}\). Adding a separate contact term to the second expression would count it twice.

For \(S=I=1/2\), the constants can be read from a computed hyperfine matrix. With states written as \(|\Lambda,M_S,M_I\rangle\) and arrows for spin projections,

\[
\begin{aligned}
\langle+\uparrow\downarrow|H|+\downarrow\uparrow\rangle&=\frac b2,\\
\langle+\uparrow\uparrow|H|+\uparrow\uparrow\rangle
-\langle+\downarrow\uparrow|H|+\downarrow\uparrow\rangle&=\frac{b+c}2,\\
\langle+\uparrow\uparrow|H|+\uparrow\uparrow\rangle
+\langle+\downarrow\uparrow|H|+\downarrow\uparrow\rangle&=a,\\
\langle+\downarrow\downarrow|H|-\uparrow\uparrow\rangle&=\frac d2 .
\end{aligned}
\tag{31}
\]

### Limits and a relation for one orbital

For a single \(\pi\) orbital, \(3\cos^2\theta-1=2-3\sin^2\theta\). Averaging and using the formulas for \(a\) and \(d\) gives

\[
c=3gK\left\langle\frac1{r^3}\right\rangle
-\frac92gK\left\langle\frac{\sin^2\theta}{r^3}\right\rangle
=3\left(\frac g2a-d\right).
\tag{32}
\]

This relation depends on one density serving all three averages. It need not hold for a correlated state, where the orbital current and the spin density are different quantities.

Two limits show how \(c\) reflects the position of the electron. If the density is concentrated near a point on the axis at distance \(R\), then \(\sin\theta\to0\). This gives \(d=0\), \(c=3gK/R^3\) and \(b=-gK/R^3\). The couplings are \(2gK/R^3\) along the axis and \(-gK/R^3\) across it, as for two point dipoles.

If instead the orbital is an atomic \(p_{\pm1}\) function centred on the magnetic nucleus, its angular density is proportional to \(\sin^2\theta\). The angular average of \(\sin^2\theta\) is then \((16/15)/(4/3)=4/5\). Hence \(d=\frac65gK\langle r^{-3}\rangle\) and \(c=-\frac35gK\langle r^{-3}\rangle\). In the one-orbital model, \(c\) is positive when the \(r^{-3}\)-weighted mean of \(\sin^2\theta\) is below \(2/3\), and negative when it is above.

### The proton in CH

The example is the \(X\,{}^2\Pi\) state of CH at a chosen bond length of 1.12 Å. The orbitals come from a closed-shell Hartree–Fock calculation on CH\(^+\), which keeps them axially symmetric. The five valence electrons of CH are then treated by full configuration interaction in the 16 \(\sigma\) and \(\pi\) orbitals left after freezing carbon 1s. The basis is cc-pVDZ without its \(\delta\) functions in the correlated space. Vibration, relativity, polarization of the carbon core and the remaining basis error are left out.

For the proton, \(K/h=266.467\) MHz bohr³ and \(gK/h=533.553\) MHz bohr³. The computed averages give

\[
\begin{aligned}
a/h&=2(266.467)(0.103068)=54.93\ \text{MHz},\\
c/h&=\tfrac32(533.553)(0.078018)=62.44\ \text{MHz},\\
d/h&=\tfrac32(533.553)(0.045988)=36.81\ \text{MHz},\\
b_F/h&=\tfrac{8\pi}{3}(533.553)(-0.013087)=-58.50\ \text{MHz}.
\end{aligned}
\]

The averages are in bohr\(^{-3}\), and \(2S=1\). The Frosch–Foley \(b\) follows from (19):

\[
b/h=-58.50-\frac{62.44}{3}=-58.50-20.81=-79.31\ \text{MHz}.
\]

The decimals serve to check the arithmetic at this level of theory and do not express its accuracy.

By (27), the couplings in the real state \(|x\rangle\) are \(-60.9\), \(-97.7\) and \(-16.9\) MHz along \(x\), \(y\) and \(z\). Their mean is \(-58.5\) MHz, the contact constant. The dipolar parts alone are \(-c/3+d/2=-2.4\), \(-c/3-d/2=-39.2\) and \(2c/3=+41.6\) MHz. Along \(x\) and \(y\) they add to the negative contact part. Along \(z\) the dipolar part is positive, but the contact part is larger in magnitude, so this coupling is negative too.

Several numerical tests support the derivation.

- The full \(8\times8\) hyperfine matrix was built from the integrals (30) and the orbital current, including the components that symmetry removes. It was compared with (21), whose constants came from spatial quadrature and the spin density at the proton. The largest difference was \(3.5\times10^{-6}\) MHz. The overall sign of the analytic orbital current was set positive before the comparison, so the test checks the magnitude of \(a\) but not its sign.
- The values of \(b\) and \(c\) read from that matrix gave \(b+c/3=-58.50\) MHz, in agreement with the contact constant from the density at the proton.
- The vector-potential integral (13), applied to the CH spin density, gave a \(zz\) coupling of \(-16.869\) MHz. The sum \(b_F+2c/3\) gave the same value, which checks the coefficient \(8\pi/3\).
- An explicit matrix element between \(M_S=-1/2\) and \(+1/2\) gave a density of \(-0.013086\) bohr\(^{-3}\) at the proton, against \(-0.013087\) from the spin density. This checks the replacement of electron spins by \(\mathbf S\).

### What the single-orbital picture misses

The dominant orbital of the spin density has a spin occupation of 0.985. Treated as the orbital of one unpaired electron, it gives \(a/h=54.33\), \(c/h=53.63\) and \(d/h=36.51\) MHz, with zero contact constant. These values satisfy (32), as a further test confirmed. In terms of the averages,

\[
c/h=\tfrac32(533.553)\left[2(0.101938)-3(0.045623)\right]=53.63\ \text{MHz}.
\]

The constants \(a\) and \(d\) are close to those of the correlated state, but \(c\) is 8.8 MHz smaller and the contact constant is missing altogether.

Part of this pattern follows from symmetry. In the active space, the density at the proton can come only from products of \(\sigma\) orbitals, since \(\pi\) orbitals vanish on the axis. The nonzero \(b_F\) therefore proves that the \(\sigma\) electrons carry spin density, although their total spin occupation may be small. A product of two \(\sigma\) orbitals does not depend on \(\phi\). It can contribute to \(c\), but it has no \(e^{\pm2i\phi}\) component and cannot contribute to \(d\). It is a conjecture, not checked by a separate decomposition, that this \(\sigma\) spin density supplies most of the change in \(c\).

The contact constant depends on the density at one point, where Gaussian functions lack the correct cusp. For a free hydrogen atom the same basis gives 0.26875 bohr\(^{-3}\) at the nucleus, while the exact nonrelativistic value for a fixed point nucleus is \(1/\pi=0.31831\) bohr\(^{-3}\). The basis value is 16% too low relative to the exact one. This shows the scale of the problem but is not a correction factor for CH, where the contact density results from spin polarization. An error in \(b_F\) passes unchanged into \(b\). The constants \(a\), \(c\) and \(d\) do not contain the density at the nucleus, but the basis was not varied, so the calculation does not show which constant carries the largest error.

### Use in a rotating molecule, and where the form fails

Suppose spin–orbit coupling holds \(\Lambda\) and the spin projection \(\Sigma\) on the axis fixed. The part of (21) diagonal in both is then

\[
H_{\rm diag}=\left[a\Lambda+(b+c)\Sigma\right]I_z .
\tag{33}
\]

The CH constants give \(b+c=-16.87\) MHz. For \(\Lambda=1\), the bracket is \(54.93-8.44=46.5\) MHz when \(\Sigma=+1/2\), and \(54.93+8.44=63.4\) MHz when \(\Sigma=-1/2\). In a rotational level \(J\), the projection theorem replaces the unit vector along the axis by \(\Omega\mathbf J/[J(J+1)]\), where \(\Omega=\Lambda+\Sigma\), so the bracket multiplies \(\Omega\,\mathbf I\cdot\mathbf J/[J(J+1)]\). If rotation uncouples the spin from the axis, (33) is insufficient and the whole operator (21) must be used in the mixed rotational states. This is the case in CH from \(J=3/2\) on, because its spin–orbit and rotational energies are comparable. The two bracket values above therefore illustrate (33) and are not predictions for those levels. The level \(J=1/2\) contains only \(|\Omega|=1/2\), so \(\Sigma\) is fixed for each \(\Lambda\) and the value 63.4 MHz applies, but the \(d\) term must still be added.

The \(d\) term connects \(\Lambda=-1,\Sigma=+1/2\) with \(\Lambda=+1,\Sigma=-1/2\), that is, \(\Omega=-1/2\) with \(\Omega=+1/2\). States of definite parity are sums and differences of such pairs, so \(d\) contributes to them with opposite signs. In levels with \(|\Omega|=1/2\) it makes the hyperfine splittings of the two \(\Lambda\)-doublet components differ. Levels with \(|\Omega|=3/2\) acquire this effect only through mixing with \(|\Omega|=1/2\).

The four-constant form rests on first-order theory within one electronic state. The discarded terms that change \(\Lambda\) by one connect a \(\Pi\) state with \(\Sigma\) and \(\Delta\) states. Combined with spin–orbit or rotational coupling, they give second-order corrections, which matter when such states lie close in energy. For \(|\Lambda|\ge2\), the flip between \(+\Lambda\) and \(-\Lambda\) needs a change of at least four units. The dipolar tensor supplies at most two, so \(d\) is absent in first order. Near a heavy nucleus the nonrelativistic operator (4) is inadequate. A nucleus with \(I\ge1\) also has an electric quadrupole interaction, and nuclear spin–rotation coupling is a further separate term. Neither belongs to \(a\), \(b\), \(c\) or \(d\).

The full set of computed values is given in the numerical output.

## Computed values

```
bond length: 1.12 angstrom
electron g: 2.002319 (dimensionless)
proton g: 5.585695 (dimensionless)
K: 266.4674 MHz bohr^3
g K: 533.5528 MHz bohr^3
active orbitals: 16 (count)
determinants: 67200 (count)
CH total energy: -38.366497 hartree
|Lambda| from rotation: 1.000000 (dimensionless)
orbital average: 0.103068 bohr^-3
axial spin average: 0.078018 bohr^-3
sin^2 spin average: 0.045988 bohr^-3
spin density at proton: -0.013087 bohr^-3
same density from spin flip: -0.013086 bohr^-3
a: 54.93 MHz
b: -79.31 MHz
c: 62.44 MHz
d: 36.81 MHz
contact constant: -58.50 MHz
c/3: 20.81 MHz
b from full matrix: -79.31 MHz
c from full matrix: 62.44 MHz
d from full matrix: 36.81 MHz
b + c/3 from full matrix: -58.50 MHz
largest matrix difference: 3.5e-06 MHz
zz coupling, curl integral: -16.869 MHz
zz coupling, 2c/3 + contact: -16.869 MHz
largest spin occupation: 0.9848 (dimensionless)
one-orbital <1/r^3>: 0.101938 bohr^-3
one-orbital <sin^2/r^3>: 0.045623 bohr^-3
one-orbital a: 54.33 MHz
one-orbital c: 53.63 MHz
one-orbital d: 36.51 MHz
one-orbital contact: 0.00 MHz
H atom density, basis: 0.26875 bohr^-3
H atom density, exact model: 0.31831 bohr^-3
basis/exact density: 0.8443 (ratio)
```
